# How many hard-disc precursor molecules fit on a flat surface?

**Question**

I am working on an exercise about precursor adsorption in film growth. The adsorbed molecules are treated as touching hard discs of radius 0.30 nm, and I am asked to show that hexagonal packing permits about 3.2 molecules per square nanometre.

I can't get that number. Dividing 1 nm² by the disc area $\pi r^2$ gives about 3.5. Putting each disc in a square box of side $2r$ gives about 2.8. The requested answer lies between the two, so I suspect that I am using the wrong area per molecule.

I also don't see what "permits" means here. How do I know that some clever irregular arrangement doesn't fit more discs? And if the molecule is titanium tetrachloride, used to grow titanium dioxide by atomic layer deposition, does this density tell me how much film I get per cycle?

**Answer**

Your first attempt gives the discs all of the surface, but equal discs cannot tile a plane: gaps remain between them. Your second attempt includes gaps, but larger ones than necessary. The area you need is that of the repeating cell of the hexagonal arrangement, including its share of the gaps.

### The hexagonal density

Let $r$ be the disc radius and $d=2r$ the distance between the centres of two touching discs. Two discs do not overlap if their centres are at least $d$ apart. By density I mean the number of centres per area on a patch much wider than a disc.

Place the centres at $i\mathbf a_1+j\mathbf a_2$, with integers $i,j$ and

$$\mathbf a_1=(d,0),\qquad \mathbf a_2=\left(\frac d2,\frac{\sqrt3\,d}{2}\right).$$

The squared distance from the origin to a centre is

$$d^2\left[\left(i+\frac j2\right)^2+\frac{3j^2}{4}\right]=d^2\,(i^2+ij+j^2).$$

The last bracket is an integer, and it is positive unless $i=j=0$. It is therefore at least 1, and no two discs overlap. It equals 1 for the six pairs $(\pm1,0)$, $(0,\pm1)$, $(1,-1)$ and $(-1,1)$. There are no others, because $3j^2/4\le1$ restricts $j$ to $-1,0,1$, and each of these values allows two values of $i$. Each disc thus touches six neighbours.

The repeating cell is the parallelogram spanned by $\mathbf a_1$ and $\mathbf a_2$. Its base is $d$ and its height is $\sqrt3\,d/2$, so

$$A=\frac{\sqrt3}{2}d^2=\frac{\sqrt3}{2}(2r)^2=2\sqrt3\,r^2 .$$

The cell has a disc centred at each corner. The four corner angles add up to 360°, so the four sectors make one whole disc. The density is one disc per cell:

$$\sigma=\frac1A=\frac{1}{2\sqrt3\,r^2}.$$

For $r=0.30$ nm,

$$A=2\sqrt3\,(0.30\ \text{nm})^2=0.3118\ \text{nm}^2,\qquad
\sigma=\frac{1}{0.3118\ \text{nm}^2}\approx3.2\ \text{nm}^{-2},$$

or about $3.2\times10^{14}$ per cm². As a direct check, counting lattice centres within a circle of radius 60 nm gives 3.209 per nm², against 3.208 from the formula.

### Where 3.5 and 2.8 come from

The fraction of the surface covered by hexagonally packed discs is

$$\pi r^2\sigma=\frac{\pi}{2\sqrt3}\approx0.907 .$$

Your 3.5 assumes that this fraction is 1. Multiplying it by 0.907 restores the gaps and gives 3.2.

To see what is wrong with the square boxes, let the two cell edges keep the length $d$ but enclose a variable angle $\varphi$. The cell area is $d^2\sin\varphi$, so

$$\sigma(\varphi)=\frac{1}{4r^2\sin\varphi}.$$

At $\varphi=90^\circ$ this is your square packing, with $1/(4r^2)=2.78$ nm⁻². As the angle decreases, each row slides into the hollows of the next and the density rises. The short diagonal of the cell is $2d\sin(\varphi/2)$, which must not be less than $d$. Hence $\sin(\varphi/2)\ge1/2$ and $\varphi\ge60^\circ$. The process stops at 60°, which is hexagonal packing.

### Why no other arrangement does better

That comparison covers one family of regular packings. An irregular packing needs a more general argument: divide the surface into triangles and show that none of them can be too small.

**Make the packing periodic.** Take $N$ non-overlapping discs whose centres lie in a square of side $L$. Repeat this pattern in both directions with period $L+2r$. Centres in different copies differ by at least $(L+2r)-L=2r$ in one coordinate, so the copies do not overlap.

**Fill the holes.** Add further discs, repeated with the same period, until no more fit. This ends because each disc occupies a fixed area. Let $V\ge N$ be the final number of discs per period. Every point of the surface is now closer than $2r$ to some centre; otherwise another disc could be centred there.

**Draw triangles.** Join the centres into a Delaunay triangulation, which is a division into triangles whose circumscribed circles have no centre inside. If more than three centres lie on one such circle, cut their polygon into triangles by diagonals, in the same way in every period.

Let $R$ be the circumradius of one triangle. Its corners are the centres nearest to its circumcentre, at distance $R$. Since every point is closer than $2r$ to some centre, $R<2r$.

Each side $s$ joins two centres, so $s\ge2r$. If $\alpha$ is the angle opposite that side, the sine rule gives $s=2R\sin\alpha$, and therefore

$$\sin\alpha=\frac{s}{2R}>\frac{2r}{2(2r)}=\frac12 .$$

Every angle is thus greater than 30°. The largest angle $\gamma$ is less than $180^\circ-30^\circ-30^\circ=120^\circ$. It is also at least 60°, because the three angles add up to 180°. In this range $\sin\gamma\ge\sqrt3/2$. With $a$ and $b$ the sides enclosing $\gamma$, the triangle's area obeys

$$T=\frac12ab\sin\gamma\ \ge\ \frac12(2r)(2r)\frac{\sqrt3}{2}=\sqrt3\,r^2 .$$

**Count the triangles.** Let there be $F$ triangles per period. Their angles add up to $180^\circ F$. The same angles fill a full turn around each centre, so they also add up to $360^\circ V$. Hence $F=2V$. The triangles cover the period once, which gives

$$(L+2r)^2\ge F\sqrt3\,r^2=2\sqrt3\,r^2V\ge2\sqrt3\,r^2N .$$

Dividing by $2\sqrt3\,r^2L^2$,

$$\frac N{L^2}\le\sigma\left(1+\frac{2r}{L}\right)^2 .$$

For large $L$ the right side tends to $\sigma$. Hexagonal packing reaches this density, so it is the densest arrangement of equal discs on a large flat surface. That is the meaning of "permits".

Filling the holes matters. Two sides of length $2r$ enclosing 150° form a triangle of area $\frac12(2r)^2\sin150^\circ=r^2=0.090$ nm², below the bound $\sqrt3\,r^2=0.156$ nm². Such a triangle has $R>2r$. In a Delaunay triangulation no centre lies inside its circumscribed circle, so its circumcentre would have room for another disc.

The factor $(1+2r/L)^2$ matters for small patches. In a square of side 3.0 nm, with centres allowed on the edge, hexagonal rows alternate between six and five centres. Six rows fit, giving $3\times6+3\times5=33$ centres, or 3.67 per nm². This exceeds 3.2 because discs at the edge extend beyond the area by which you divide. The bound allows at most 41 centres here, so there is no contradiction. A square grid with spacing 0.60 nm does better still on this patch, with $6\times6=36$ centres: the proof makes hexagonal packing the densest only in the limit of large $L$. On a finite patch, even one tens of nanometres wide, another arrangement can fit slightly more centres, though never more than the bound allows. For a 100 nm square the edge allowance is 1.2 %.

### What if the molecules arrive at random?

The ceiling does not say that molecules will find the best arrangement. Suppose that they land at random, stick where they land, never move or leave, and are rejected if they would overlap a disc already present. Adsorption stops when every remaining hole is too small.

The triangles also give a lower limit for such a jammed surface. A triangle with angles $\alpha,\beta,\gamma$ has area $T=2R^2\sin\alpha\sin\beta\sin\gamma$. For a fixed angle sum, the product of sines is greatest when all angles are 60°, because $\ln\sin x$ is concave between 0 and 180°. With $R<2r$,

$$T\le2R^2\left(\frac{\sqrt3}{2}\right)^3=\frac{3\sqrt3}{4}R^2<3\sqrt3\,r^2 .$$

There are two triangles per disc, so each disc has less than $6\sqrt3\,r^2$ of surface. The density is therefore greater than $1/(6\sqrt3\,r^2)=\sigma/3\approx1.07$ nm⁻². A surface with no room for another disc must hold more than a third of the hexagonal density, however badly the discs are arranged.

Random arrival was simulated on five periodic squares of side 24 nm, each filled until no site remained. The mean density was $1.92\pm0.01$ nm⁻², where the uncertainty is the standard error rounded up. This is 60 % of the hexagonal value. Five small squares fix the last digit only roughly: the known large-surface jamming fraction of 0.547 corresponds to $0.547/(\pi r^2)\approx1.93$ nm⁻², about 0.01 higher.

These packings also test the proof on irregular arrangements. Their smallest triangle had an area of 0.1568 nm², just above the bound of 0.1559 nm². Their largest angle was 117.8°, below 120°, and there were two triangles per centre in each packing.

The loss of density comes from holes too small to use. The average triangle area is $1/(2\times1.924)=0.26$ nm², well above the smallest permitted area. If the molecules could move along the surface, they could merge some of these holes and make room for more.

### From molecules to film thickness

Now take titanium tetrachloride. Is 0.30 nm a sensible radius? With a rough liquid density of 1.73 g/cm³ and a molar mass of 189.67 g/mol, the volume per molecule is

$$v=\frac{M_{\text{TiCl}_4}}{\rho_{\text{liq}}N_{\mathrm A}}=0.182\ \text{nm}^3 .$$

If the molecules are spheres filling a fraction 0.64 of the liquid, as in dense random packing, then $\frac43\pi r^3=0.64\,v$ and

$$r=\left(\frac{3\times0.64\times0.182}{4\pi}\right)^{1/3}\text{nm}\approx0.30\ \text{nm}.$$

The fraction 0.64 belongs to a jammed packing. A liquid that flows is looser, and a fraction of 0.50 would give 0.28 nm. A close-packed fraction of 0.74 would give 0.32 nm. The chosen radius is therefore reasonable to within about 0.02 nm either way. The molecule is a tetrahedron, not a hard sphere, and a disc enclosing it completely would be larger still.

Suppose that each adsorbed molecule leaves one titanium atom in the film. If the film contains $n$ titanium atoms per volume, a layer of thickness $h$ contains $nh$ per area. Setting $nh=\sigma$ gives $h=\sigma/n$. For a rough film density of 3.8 g/cm³ and a molar mass of 79.86 g/mol,

$$n=\frac{\rho_{\text{film}}N_{\mathrm A}}{M_{\text{TiO}_2}}=28.7\ \text{nm}^{-3},\qquad
h=\frac{3.21\ \text{nm}^{-2}}{28.7\ \text{nm}^{-3}}\approx0.11\ \text{nm}.$$

This is the thickness per cycle for a full hexagonal layer of intact-molecule discs. It is an average: a cycle need not complete a layer of the crystal.

### How far to trust this for a real surface

For the titanium tetrachloride and water process, growth per cycle is roughly 0.05 nm, about half the value just found. The assumption of a full hexagonal layer is the first to question. With the same radius and film density, random jamming would give $1.92/28.7\approx0.067$ nm. A limited supply of surface hydroxyl groups has a similar effect: with a rough 4 per nm² and two used per molecule, at most 2.0 molecules per nm² can bind, giving 0.070 nm. The two estimates are too close together, and their inputs too rough, for the growth rate to show which mechanism acts.

The other assumptions can be sized too.

- **Radius.** Since $\sigma\propto r^{-2}$, a small relative change in $r$ changes $\sigma$ by about twice as much in the opposite direction. A radius of 0.28 nm gives 3.7 nm⁻², and 0.32 nm gives 2.8 nm⁻². The value "3.2" therefore belongs to the stated radius; it is not a precise property of the molecule.

- **Loss of chlorine.** Binding to hydroxyl groups releases hydrogen chloride, so the bound fragment carries fewer chlorine atoms than the intact molecule, although losing only one of them changes the footprint little. As a rough alternative, pack chlorine atoms of radius 0.175 nm in one flat hexagonal layer. The same formula gives 9.43 chlorine atoms per nm². If each titanium keeps three, the ceiling is 3.1 titanium atoms per nm²; if it keeps two, it is 4.7. The second value exceeds 3.2, so the disc result is not a ceiling for every possible fragment. However, if each lost chlorine uses one hydroxyl group, a titanium that keeps two chlorines has used two groups, and with the supply assumed above the limit of 2.0 per nm² would be reached first. A titanium that keeps three has used only one group; its hydroxyl limit is 4 per nm², so the chlorine ceiling of 3.1 would be reached first.

- **Temperature.** The discs must represent chemically bound species. Take an intact molecule held by a rough 0.50 eV at 473 K, where $k_{\mathrm B}T=0.0408$ eV, with an attempt frequency of $10^{13}$ s⁻¹. Its mean residence time is

$$\tau=\frac{e^{0.50/0.0408}}{10^{13}\ \text{s}^{-1}}\approx2\times10^{-8}\ \text{s}.$$

A purge lasts about a second, so a layer held this weakly would not survive it.

For your exercise, the answer is $\sigma=1/(2\sqrt3\,r^2)\approx3.2$ nm⁻², the greatest density for discs of that radius on a large flat surface. For film growth you also need to know which species binds, how many sites it uses and whether it can move. The numerical output below lists the main computed values and the rough inputs behind them.

## Values computed for the example and the checks

```
disc radius: 0.30 nm
centre distance: 0.60 nm
contacts per disc: 6
area per disc, hexagonal: 0.3118 nm2
hexagonal density: 3.2075 per nm2
hexagonal density: 3.208e+14 per cm2
density counted in circle: 3.2092 per nm2
counting circle radius: 60 nm
covered fraction, formula: 0.9069
covered fraction, sampled: 0.9074
square packing density: 2.7778 per nm2
triangle area bound: 0.1559 nm2
smallest triangle, jammed packings: 0.1568 nm2
largest angle, jammed packings: 117.8 degrees
largest circumradius, jammed: 0.6000 nm
unfilled 150 degree triangle area: 0.0900 nm2
small patch side: 3.0 nm
centres in small patch: 33
small patch count per area: 3.667 per nm2
upper bound on small patch count: 41.57
edge allowance, 100 nm patch: 1.20 %
TiCl4 molar mass: 189.67 g/mol
TiCl4 liquid density (rough): 1.73 g/cm3
liquid volume per molecule: 0.1821 nm3
assumed sphere filling of liquid: 0.64
radius estimated from liquid: 0.303 nm
TiO2 molar mass: 79.86 g/mol
TiO2 film density (rough): 3.8 g/cm3
Ti atoms in film: 28.65 per nm3
Ti atoms from rough anatase cell: 29.16 per nm3
growth per cycle, hexagonal: 0.1119 nm
density for r = 0.28 nm: 3.682 per nm2
density for r = 0.32 nm: 2.819 per nm2
random jammed density: 1.924 per nm2
its standard error: 0.007 per nm2
random jammed covered fraction: 0.544
random over hexagonal density: 0.600
growth per cycle, random jammed: 0.0672 nm
hydroxyl density (rough): 4.0 per nm2
hydroxyls used per molecule: 2
hydroxyl-limited density: 2.00 per nm2
growth per cycle, hydroxyl limit: 0.0698 nm
chlorine radius (rough): 0.175 nm
flat chlorine layer: 9.43 Cl per nm2
ceiling with 3 Cl kept: 3.14 Ti per nm2
ceiling with 2 Cl kept: 4.71 Ti per nm2
surface temperature (rough): 473 K
thermal energy: 0.0408 eV
weak binding energy (rough): 0.50 eV
attempt frequency (rough): 1e+13 per s
residence time, weakly held: 2.1e-08 s
purge time (rough): 1.0 s
```
